# The Emission Rate Selected by Sampling a Trap Transient at Two Times: a numerical check

```python
"""
Result under test: S(e) = exp(-e*t1) - exp(-e*t2), with t2 > t1 > 0, has one
maximum over the emission rate e, at e = ln(t2/t1)/(t2-t1).
t1, t2: sampling times; e: trap emission rate. The example is a Schottky
contact on n-GaN with rough typical parameters. Internal device algebra is in
atomic units; temperatures passed to functions are in kelvin, rates in 1/s.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

HARTREE = sc.value("Hartree energy in eV")
BOHR_CM = sc.value("atomic unit of length") * 100
TIME = sc.value("atomic unit of time")
KB = sc.value("Boltzmann constant in eV/K") / HARTREE
FIELD_MV_CM = sc.value("atomic unit of electric field") * 1e-8


def peak(function, low, high):
    """Locate a maximum by a scan followed by a local search."""
    grid = np.linspace(low, high, 241)
    index = int(np.argmax([function(x) for x in grid]))
    assert 0 < index < len(grid) - 1
    found = minimize_scalar(lambda x: -function(x), method="bounded",
                            bounds=(grid[index - 1], grid[index + 1]),
                            options={"xatol": 1e-7})
    return found.x


def signal(rate, first, second):
    return np.exp(-rate * first) - np.exp(-rate * second)


def best_rate(first, second):
    return np.log(second / first) / (second - first)


# The optimum, its uniqueness, height and curvature
for first, second in [(1e-3, 5e-3), (1e-3, 1.5e-3), (2e-3, 40e-3)]:
    found = peak(lambda e: signal(e, first, second), 0, 5 / first)
    assert abs(found / best_rate(first, second) - 1) < 1e-5
    samples = signal(np.linspace(0, 5 / first, 4001), first, second)
    directions = np.sign(np.diff(samples))
    assert np.count_nonzero(np.diff(directions)) == 1
    ratio = second / first
    height = ratio ** (-1 / (ratio - 1)) * (1 - 1 / ratio)
    assert abs(signal(found, first, second) / height - 1) < 1e-9
    step = found * 1e-3
    curvature = (signal(found + step, first, second)
                 - 2 * signal(found, first, second)
                 + signal(found - step, first, second)) / step**2
    assert abs(curvature / (-first * second * height) - 1) < 1e-4

t1, t2 = 1e-3, 5e-3
rate_star = best_rate(t1, t2)
top = signal(rate_star, t1, t2)
flat_low = brentq(lambda e: signal(e, t1, t2) - 0.99 * top,
                  0.5 * rate_star, rate_star)
flat_high = brentq(lambda e: signal(e, t1, t2) - 0.99 * top,
                   rate_star, 1.7 * rate_star)
parabola_half = np.sqrt(2 * 0.01 / (t1 * t2))
assert abs((flat_high - flat_low) / (2 * parabola_half) - 1) < 0.02

# Averaging over a finite gate centred on each sampling time
gate = 0.2e-3
nodes, weights = np.polynomial.legendre.leggauss(12)


def gated_signal(rate):
    return np.sum(weights / 2 * signal(rate, t1 + gate * nodes / 2,
                                       t2 + gate * nodes / 2))


gate_shift = peak(gated_signal, 200, 700) - rate_star
gate_formula = rate_star * gate**2 / (12 * t1 * t2)
assert abs(gate_shift / gate_formula - 1) < 0.03

# Rough typical parameters for n-GaN and its Schottky contact
mass, permittivity = 0.20, 9.5
trap_ev, barrier_ev, reverse_v = 0.60, 0.90, 2.0
sigma_cm2, donor_cm3, trap_cm3 = 1e-15, 1e16, 1e14
pulse_s, breakdown_mv_cm = 1e-3, 3.0
trap_energy, barrier = trap_ev / HARTREE, barrier_ev / HARTREE
reverse = reverse_v / HARTREE
sigma = sigma_cm2 / BOHR_CM**2
donors, traps = donor_cm3 * BOHR_CM**3, trap_cm3 * BOHR_CM**3


def emission(kelvin, energy=trap_energy, area=sigma, m=mass):
    t = KB * kelvin
    return 2 * area * m * t**2 / np.pi**2 * np.exp(-energy / t) / TIME


def band_density(kelvin):
    return 2 * (mass * KB * kelvin / (2 * np.pi)) ** 1.5


def temperature_signal(kelvin, first=t1, second=t2):
    return signal(emission(kelvin), first, second)


# Temperature peak found without using the optimum formula
t_peak = peak(temperature_signal, 250, 450)
assert abs(emission(t_peak) / rate_star - 1) < 1e-5
thermal = KB * t_peak
k_max = 12 * np.sqrt(mass * thermal)


def state_weight(k):
    return k**2 / np.pi**2 * np.exp(-k**2 / (2 * mass * thermal))


density_sum = quad(state_weight, 0, k_max, epsabs=0, epsrel=1e-9)[0]
flux_sum = quad(lambda k: k / mass * state_weight(k), 0, k_max,
                epsabs=0, epsrel=1e-9)[0]
assert abs(density_sum / band_density(t_peak) - 1) < 1e-7
balance_rate = sigma * flux_sum * np.exp(-trap_energy / thermal) / TIME
assert abs(balance_rate / emission(t_peak) - 1) < 1e-7
half_low = brentq(lambda t: temperature_signal(t) - top / 2, 250, t_peak)
half_high = brentq(lambda t: temperature_signal(t) - top / 2, t_peak, 450)

# Two windows recover the energy; one window admits another trap
slow1, slow2 = 10e-3, 50e-3
t_slow = peak(lambda t: temperature_signal(t, slow1, slow2), 250, 450)
rate_slow = best_rate(slow1, slow2)
log_difference = np.log(rate_star / t_peak**2) - np.log(rate_slow / t_slow**2)
energy_found = -log_difference / (1 / (KB * t_peak) - 1 / (KB * t_slow))
assert abs(energy_found / trap_energy - 1) < 1e-4
other_ev = 0.65
other_sigma = sigma * rate_star / emission(t_peak, energy=other_ev / HARTREE)
other_peak = peak(lambda t: signal(emission(t, other_ev / HARTREE,
                                           other_sigma), t1, t2), 250, 450)
assert abs(other_peak - t_peak) < 1e-3


def geometry(kelvin):
    """Voltage, depletion width, edge layer, and limits of active traps."""
    fermi_depth = KB * kelvin * np.log(band_density(kelvin) / donors)
    built_in = barrier - fermi_depth
    voltage = built_in + reverse

    def width_of(v):
        return np.sqrt(permittivity * v / (2 * np.pi * donors))

    width = width_of(voltage)
    edge = width_of(trap_energy - fermi_depth)
    inner = max(0.0, width_of(built_in) - edge)
    return voltage, width, edge, inner, width - edge


voltage, width, edge, inner, outer = geometry(t_peak)
capacitance = permittivity / (4 * np.pi * width)
step_fraction = traps / (2 * donors) * (outer**2 - inner**2) / width**2


def balanced_width(filled_fraction):
    """Solve the full charge moment with a moving depletion edge."""
    def residual(w):
        boundary = w - edge
        pieces = [(0, inner, donors),
                  (inner, boundary, donors - traps * filled_fraction),
                  (boundary, w, donors - traps)]
        moment = sum(quad(lambda x: x * charge, a, b)[0]
                     for a, b, charge in pieces)
        return moment - permittivity * voltage / (4 * np.pi)
    return brentq(residual, 0.9 * width, 1.2 * width, xtol=1e-9)


def full_signal(rate):
    early = balanced_width(np.exp(-rate * t1))
    late = balanced_width(np.exp(-rate * t2))
    return width / late - width / early


linear_signal = step_fraction * top
assert abs(full_signal(rate_star) / linear_signal - 1) < 3 * traps / donors
dense_shift = peak(full_signal, 200, 700) / rate_star - 1
assert abs(dense_shift) < 2 * traps / donors


def amplitude_signal(kelvin):
    _, w, _, a, b = geometry(kelvin)
    return (b**2 - a**2) / w**3 * temperature_signal(kelvin)


t_amplitude = peak(amplitude_signal, 300, 430)

# Field effects averaged over the active depth
depth_nodes, depth_weights = np.polynomial.legendre.leggauss(24)
energy_nodes, energy_weights = np.polynomial.legendre.leggauss(120)
depth = (inner + outer) / 2 + (outer - inner) / 2 * depth_nodes
depth_weights = depth_weights * depth
depth_weights = depth_weights / np.sum(depth_weights)
fields = 4 * np.pi * donors * (width - depth) / permittivity
max_field = 4 * np.pi * donors * width / permittivity


def tunnel_factor(kelvin, field):
    t = KB * kelvin
    limit = trap_energy / t
    z = limit * (energy_nodes + 1) / 2
    field = np.atleast_1d(field)[:, None]
    action = 4 * np.sqrt(2 * mass) * (z * t) ** 1.5 / (3 * field)
    return 1 + np.exp(z - action) @ energy_weights * limit / 2


def coulomb_factor(kelvin, field):
    return np.exp(2 * np.sqrt(field / permittivity) / (KB * kelvin))


def field_signal(kelvin, factor):
    rates = emission(kelvin) * factor(kelvin, fields)
    return depth_weights @ signal(rates, t1, t2)


test_field, test_energy = fields[10], 2 * thermal
action_sum = 2 * quad(lambda x: np.sqrt(2 * mass * max(
    0.0, test_energy - test_field * x)), 0, test_energy / test_field,
    epsabs=0, epsrel=1e-7)[0]
action_formula = 4 * np.sqrt(2 * mass) * test_energy**1.5 / (3 * test_field)
assert abs(action_sum / action_formula - 1) < 1e-5


def coulomb_edge(r):
    return -1 / (permittivity * r) - test_field * r


scale = 1 / np.sqrt(permittivity * test_field)
saddle = peak(coulomb_edge, 0.2 * scale, 5 * scale)
lowering_formula = 2 * np.sqrt(test_field / permittivity)
assert abs(-coulomb_edge(saddle) / lowering_formula - 1) < 1e-7
t_tunnel = peak(lambda t: field_signal(t, tunnel_factor), 220, 450)
t_coulomb = peak(lambda t: field_signal(t, coulomb_factor), 220, 450)
assert t_tunnel < t_peak and t_coulomb < t_peak

# Recapture, filling and remaining approximations
image_lowering = np.sqrt(max_field / permittivity)
leak_flux = flux_sum / 4 * np.exp(-(barrier - image_lowering) / thermal)
recapture = sigma * leak_flux / TIME
fill_rate = sigma * np.sqrt(8 * thermal / (np.pi * mass)) * donors / TIME
assert recapture < 0.01 * rate_star and fill_rate * pulse_s > 20
t_mass = peak(lambda t: signal(emission(t, m=1.1 * mass), t1, t2), 250, 450)
nm = BOHR_CM * 1e7
cap_unit = sc.e / (HARTREE * BOHR_CM**2) * 1e9


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("First sampling time", t1 * 1e3, "ms")
show("Second sampling time", t2 * 1e3, "ms")
show("Optimal emission rate", rate_star, "1/s", 6)
show("Optimal emission rate", rate_star * TIME, "atomic units")
show("Time constant at optimum", 1e3 / rate_star, "ms")
show("First exponential at optimum", np.exp(-rate_star * t1))
show("Second exponential at optimum", np.exp(-rate_star * t2))
show("Maximum exponential difference", top)
show("Lower rate at 99% of maximum", flat_low, "1/s")
show("Upper rate at 99% of maximum", flat_high, "1/s")
show("Gate width", gate * 1e3, "ms")
show("Gate shift of optimal rate", gate_shift, "1/s", 3)
print("GaN contact, rough typical inputs:")
show("Effective mass", mass, "electron masses")
show("Relative permittivity", permittivity)
show("Trap depth", trap_ev, "eV")
show("Capture cross-section", sigma_cm2, "cm^2")
show("Schottky barrier", barrier_ev, "eV")
show("Reverse bias", reverse_v, "V")
show("Donor density", donor_cm3, "cm^-3")
show("Trap density", trap_cm3, "cm^-3")
show("Peak temperature", t_peak, "K")
show("Lower half-height temperature", half_low, "K")
show("Upper half-height temperature", half_high, "K")
show("Second-window first time", slow1 * 1e3, "ms")
show("Second-window second time", slow2 * 1e3, "ms")
show("Second-window optimal rate", rate_slow, "1/s")
show("Second-window peak temperature", t_slow, "K")
show("Energy from two windows", energy_found * HARTREE, "eV")
show("Alternative trap depth, same first peak", other_ev, "eV")
show("Alternative cross-section", other_sigma * BOHR_CM**2, "cm^2", 3)
show("Total depletion voltage", voltage * HARTREE, "V", 4)
show("Depletion width", width * nm, "nm", 4)
show("Edge-layer width", edge * nm, "nm", 4)
show("Active region starts at", inner * nm, "nm", 4)
show("Active region ends at", outer * nm, "nm", 4)
show("Capacitance per area", capacitance * cap_unit, "nF/cm^2", 4)
show("Full transient step / capacitance", 100 * step_fraction, "%", 3)
show("Sampled signal / capacitance", 100 * linear_signal, "%", 3)
print("Neglected effects:")
show("Finite-trap-density shift of rate", 100 * dense_shift, "%", 3)
show("Amplitude shift of peak", t_amplitude - t_peak, "K", 3)
show("Maximum field", max_field * FIELD_MV_CM, "MV/cm", 3)
show("Field / rough breakdown field",
     max_field * FIELD_MV_CM / breakdown_mv_cm, "", 3)
show("Peak temperature with tunnelling", t_tunnel, "K", 4)
show("Zero-field rate at that peak", emission(t_tunnel), "1/s", 3)
show("Peak temperature with Poole-Frenkel", t_coulomb, "K", 4)
show("Zero-field rate at that peak", emission(t_coulomb), "1/s", 3)
show("Leakage recapture rate", recapture, "1/s", 3)
show("Filling pulse length", pulse_s * 1e3, "ms")
show("Bulk filling rate", fill_rate, "1/s", 3)
show("Donor density / band density", donors / band_density(t_peak), "", 3)
show("Thermal / depletion voltage", 100 * thermal / voltage, "%", 3)
show("Peak shift for 10% larger mass", t_mass - t_peak, "K", 3)
print("all tests passed")
```

Printed output:

```
First sampling time: 1 ms
Second sampling time: 5 ms
Optimal emission rate: 402.359 1/s
Optimal emission rate: 9.7326e-15 atomic units
Time constant at optimum: 2.4853 ms
First exponential at optimum: 0.66874
Second exponential at optimum: 0.13375
Maximum exponential difference: 0.53499
Lower rate at 99% of maximum: 342.83 1/s
Upper rate at 99% of maximum: 469.94 1/s
Gate width: 0.2 ms
Gate shift of optimal rate: 0.269 1/s
GaN contact, rough typical inputs:
Effective mass: 0.2 electron masses
Relative permittivity: 9.5
Trap depth: 0.6 eV
Capture cross-section: 1e-15 cm^2
Schottky barrier: 0.9 eV
Reverse bias: 2 V
Donor density: 1e+16 cm^-3
Trap density: 1e+14 cm^-3
Peak temperature: 364.46 K
Lower half-height temperature: 339.58 K
Upper half-height temperature: 386.04 K
Second-window first time: 10 ms
Second-window second time: 50 ms
Second-window optimal rate: 40.236 1/s
Second-window peak temperature: 328.45 K
Energy from two windows: 0.6 eV
Alternative trap depth, same first peak: 0.65 eV
Alternative cross-section: 4.91e-15 cm^2
Total depletion voltage: 2.721 V
Depletion width: 534.5 nm
Edge-layer width: 210.2 nm
Active region starts at: 64.91 nm
Active region ends at: 324.3 nm
Capacitance per area: 15.74 nF/cm^2
Full transient step / capacitance: 0.177 %
Sampled signal / capacitance: 0.0945 %
Neglected effects:
Finite-trap-density shift of rate: -0.229 %
Amplitude shift of peak: 0.331 K
Maximum field: 0.102 MV/cm
Field / rough breakdown field: 0.0339
Peak temperature with tunnelling: 355.8 K
Zero-field rate at that peak: 241 1/s
Peak temperature with Poole-Frenkel: 331.4 K
Zero-field rate at that peak: 49.4 1/s
Leakage recapture rate: 0.025 1/s
Filling pulse length: 1 ms
Bulk filling rate: 2.65e+08 1/s
Donor density / band density: 0.00333
Thermal / depletion voltage: 1.15 %
Peak shift for 10% larger mass: -1.64 K
all tests passed
```
